# Rotation-invariant ensemble density-functional theory with a full occupation matrix: verification in Python

```python
# Marzari-Vanderbilt-Payne ensemble DFT with a full occupation matrix f (0<=f<=1, g tr f = N).
#   A[psi,f] = g tr(f h) + E_Hxc[n] - T S[f] + E_II,  n = g sum_ij f_ij psi_i psi_j^*,
#   S = -g kB tr[f ln f + (1-f) ln(1-f)],  G[psi] = min_f A.
# Under test: G[psi U] = G[psi] for unitary U; the minimiser is f* = FermiDirac(H), H the
# Kohn-Sham matrix in the subspace; gradients of G need no response of f*; the functional
# G_diag (diagonal f only) is not invariant; min G gives the Mermin-Kohn-Sham free energy.
# System: square Na4, LDA (Slater+VWN5), LANL2DZ basis + ECP. C = orbital coefficients in
# the Loewdin basis. Internal units are Hartree atomic units; output is SI.
import numpy as np
from scipy.constants import physical_constants as pc, k as kB, e as qe
from scipy.linalg import eigh, logm, expm, null_space
from scipy.optimize import brentq
from scipy.special import expit, xlogy
from pyscf import gto, dft, scf
from pyscf.dft import libxc

HA, A0 = pc['Hartree energy'][0], pc['Bohr radius'][0]
AJ, EV = HA * 1e18, HA / qe
side, T, field_si, g, XC = 320e-12, 3000.0, 1e9, 2, 'LDA,VWN'
kT, F0 = kB * T / HA, field_si * qe * A0 / HA
b = side / A0 / 2
mol = gto.M(atom=[('Na', (x, y, 0.0)) for x in (b, -b) for y in (b, -b)], unit='Bohr',
            basis='lanl2dz', ecp='lanl2dz', verbose=0)
N, nao, EII = mol.nelectron, mol.nao, mol.energy_nuc()
grids = dft.gen_grid.Grids(mol); grids.atom_grid = (30, 86); grids.build()
wt, ao = grids.weights, dft.numint.eval_ao(mol, grids.coords)
sv, sV = eigh(mol.intor('int1e_ovlp')); X = (sV / np.sqrt(sv)) @ sV.T
h_ao, x_ao = scf.hf.get_hcore(mol), mol.intor('int1e_r')[0]
eri = mol.intor('int2e').reshape(nao * nao, nao * nao)
rng = np.random.default_rng(7)
dag = lambda a: a.conj().T
tr = lambda a, c: np.einsum('ij,ji->', a, c).real
norm = np.linalg.norm

class Subspace:
    def __init__(s, C, field=0.0):
        s.c = X @ C; s.psi = ao @ s.c
        s.x = dag(s.c) @ x_ao @ s.c
        s.h = dag(s.c) @ h_ao @ s.c + field * s.x
    def energy(s, f):
        rho = np.maximum(g * np.einsum('pi,pi->p', s.psi @ f, s.psi.conj()).real, 0.0)
        D = g * (s.c @ f @ dag(s.c)).real
        J = (eri @ D.ravel()).reshape(nao, nao)
        exc, vxc = libxc.eval_xc(XC, rho, spin=0, deriv=1)[:2]
        E = g * tr(f, s.h) + 0.5 * np.sum(J * D) + np.sum(wt * rho * np.ravel(exc)) + EII
        H = s.h + dag(s.c) @ J @ s.c + dag(s.psi) @ ((wt * np.ravel(vxc[0]))[:, None] * s.psi)
        return E, 0.5 * (H + dag(H))
    def A(s, f):
        return s.energy(f)[0] + minus_TS(f)

def minus_TS(f):
    p = np.clip(np.linalg.eigvalsh(f), 0, 1)
    return g * kT * np.sum(xlogy(p, p) + xlogy(1 - p, 1 - p))

def logit(f):
    p, V = np.linalg.eigh(f); p = np.clip(p, 1e-200, 1 - 1e-16)
    return (V * np.log(p / (1 - p))) @ dag(V)

def fermi(H):
    w, V = np.linalg.eigh(H)
    mu = brentq(lambda m: g * expit((m - w) / kT).sum() - N, w[0] - 1, w[-1] + 1,
                xtol=1e-15, rtol=1e-15)
    p = expit((mu - w) / kT)
    return (V * p) @ dag(V), mu, w, p

def project(C, f, tol=1e-10, diagonal=False, field=0.0):
    """Inner loop: line minimisation along FermiDirac(H[f]) - f. Returns G, f*, H, mu, steps."""
    s = Subspace(C, field); E, H = s.energy(f); A = E + minus_TS(f)
    for it in range(400):
        ft, mu = fermi(np.diag(np.diag(H).real) if diagonal else H)[:2]
        d = ft - f; E1, H1 = s.energy(ft)
        if norm(d) < tol:
            return E1 + minus_TS(ft), ft, H1, mu, it
        s0 = g * tr(H - mu * np.eye(len(f)) + kT * logit(f), d); s1 = g * tr(H1 - H, d)
        beta = 1.0 if s1 <= 0 else (min(1.0, max(0.02, s0 / (s0 - s1))) if s0 < 0 else 0.5)
        for _ in range(25):
            fn = f + beta * d; En, Hn = s.energy(fn); An = En + minus_TS(fn)
            if An <= A + 1e-13:
                break
            beta /= 2
        f, H, A = fn, Hn, An
    raise RuntimeError('inner loop not converged')

def cplx(n, m): return rng.normal(size=(n, m)) + 1j * rng.normal(size=(n, m))
def herm(n):
    Y = cplx(n, n); Y = Y + dag(Y); return Y / norm(Y, 2)
def random_f(n): return fermi(3 * kT * herm(n))[0]
def random_U(n): return np.linalg.qr(cplx(n, n))[0]
def lowdin(C):
    u, _, vt = np.linalg.svd(C, full_matrices=False); return u @ vt
def out(label, val, unit, fmt='.6f'): print(f'{label} = {val:{fmt}} {unit}')
def main(label, E): print(f'{label} = {E * AJ:.8f} aJ = {E * EV:.6f} eV')

# Conventional Mermin SCF: full-basis diagonalisation with Anderson mixing
full = Subspace(np.eye(nao)); fin = fermi(full.h)[0]; Fs, Rs = [], []
for it in range(200):
    fout, muM, wM, pM = fermi(full.energy(fin)[1]); r = fout - fin
    if norm(r) < 1e-9:
        break
    if norm(r) > 0.1:
        fin = fin + 0.3 * r; Fs, Rs = [], []
        continue
    step = 0.3 * r
    if Fs:
        dF = np.array([(a - fin).ravel() for a in Fs]).T
        dR = np.array([(a - r).ravel() for a in Rs]).T
        c = np.linalg.lstsq(dR, -r.ravel(), rcond=1e-10)[0]
        step = step + (dF @ c + 0.3 * dR @ c).reshape(nao, nao)
    Fs, Rs = (Fs + [fin])[-8:], (Rs + [r])[-8:]
    fin = fin + 0.5 * (step + step.T)
assert norm(r) < 1e-9
A_mermin = full.A(fout)
M = max(range(8, 12), key=lambda m: wM[m] - wM[m - 1])
I = np.eye(M)
print(f'side = {side * 1e12:.0f} pm, T = {T:.0f} K, N = {N}, g = {g}, M = {M}')
print(f'basis functions = {nao}, grid points = {len(wt)}')
out('kB T', kT * AJ, 'aJ'); out('E_II', EII * AJ, 'aJ')

# Functional against PySCF; entropy against the matrix logarithm; covariance of A
C = lowdin(eigh(full.h)[1][:, :M] + 0.05 * rng.normal(size=(nao, M)))
sub = Subspace(C); fr, U = random_f(M), random_U(M)
D = g * (sub.c @ fr @ dag(sub.c)).real
nel, exc, vm = dft.numint.NumInt().nr_rks(mol, grids, XC, D)
vj = scf.hf.get_jk(mol, D, hermi=1, with_k=False)[0]
Er, Hr = sub.energy(fr)
assert abs(Er - (np.sum(D * (h_ao + 0.5 * vj)) + exc + EII)) < 1e-7
assert norm(Hr - sub.c.T @ (h_ao + vj + vm) @ sub.c) < 1e-7 and abs(nel - N) < 2e-2
assert abs(minus_TS(fr) - g * kT * (tr(fr, logm(fr)) + tr(I - fr, logm(I - fr)))) < 1e-10
Ar, subU = sub.A(fr), Subspace(C @ U)
assert abs(subU.A(dag(U) @ fr @ U) - Ar) < 1e-11 and abs(subU.A(fr) - Ar) > 1e-5
out('electrons on grid', nel, '', '.5f'); out('A[psi,f] random f', Ar * AJ, 'aJ', '.8f')
out('A[psiU,U+fU]', subU.A(dag(U) @ fr @ U) * AJ, 'aJ', '.8f')
out('A[psiU,f]', subU.A(fr) * AJ, 'aJ', '.8f')

# Derivatives of A in f, along the inner-loop line, and along a rotation at fixed f
def slope_curv(s, f, eps=1e-4):
    p, V = np.linalg.eigh(f); B = (V * np.sqrt(p * (1 - p))) @ dag(V); Y = herm(M)
    Y = Y - I * tr(B @ Y, B) / tr(B, B); d = B @ (Y / norm(Y, 2)) @ B
    ap, am = s.A(f + eps * d), s.A(f - eps * d)
    return (ap - am) / (2 * eps), (ap + am - 2 * s.A(f)) / eps**2, d
fd, _, d = slope_curv(sub, fr); an = g * tr(Hr + kT * logit(fr), d)
assert abs(fd - an) < 1e-8 and abs(an) > 1e-5
print(f'dA along df: formula {an * AJ:.7f} aJ, finite diff {fd * AJ:.7f} aJ')
for _ in range(4):
    f1 = random_f(M); H1 = sub.energy(f1)[1]; ft = fermi(H1)[0]; d = ft - f1
    s0 = g * kT * tr(logit(f1) - logit(ft), d)
    fd = (sub.A(f1 + 1e-4 * d) - sub.A(f1 - 1e-4 * d)) / 2e-4
    assert s0 < 0 and abs(fd / s0 - 1) < 1e-5
print(f'dA/dbeta(0): formula {s0 * AJ:.7f} aJ, finite diff {fd * AJ:.7f} aJ')
K = 1j * herm(M); t = 2e-4
fd = (Subspace(C @ expm(t * K)).A(fr) - Subspace(C @ expm(-t * K)).A(fr)) / (2 * t)
an = g * tr(K, fr @ Hr - Hr @ fr)
assert abs(fd - an) < 1e-7 and abs(an) > 1e-5
print(f'dA/dt rotation: formula {an * AJ:.7f} aJ, finite diff {fd * AJ:.7f} aJ')

# Projected functional: true minimum, commutation, invariance from unrelated starting points
f0 = I * N / (g * M)
G, fs, Hs, mu, nit = project(C, f0)
comm = norm(fs @ Hs - Hs @ fs)
assert comm < 1e-9 and G < Ar and norm(fs - np.diag(np.diag(fs))) > 1e-2
for _ in range(4):
    fd, curv, _ = slope_curv(sub, fs)
    assert abs(fd) < 1e-8 and curv > 1e-5
main('G[trial]', G); print(f'inner-loop steps = {nit}')
out('mu[trial]', mu * AJ, 'aJ'); out('|[f*,H]|', comm * AJ, 'aJ', '.1e')
out('norm of off-diagonal f*', norm(fs - np.diag(np.diag(fs))), '', '.4f')
for n in range(3):
    U = random_U(M); GU, fU = project(C @ U, random_f(M))[:2]
    df = norm(fU - dag(U) @ fs @ U)
    assert abs(GU - G) < 1e-11 and df < 1e-7
    print(f'U{n + 1}: G = {GU * AJ:.8f} aJ, |dG| = {abs(GU - G) * AJ:.0e} aJ, |df*| = {df:.0e}')

# Diagonal occupations: not invariant; rotation curvatures 2g(f_i-f_j)(e_j-e_i)
Gd, GdU = project(C, f0, diagonal=True)[0], project(C @ U, f0, diagonal=True)[0]
w, V = eigh(Hs); Ce = C @ V; p = np.diag(V.T @ fs @ V)
Gde = project(Ce, f0, diagonal=True)[0]
assert Gd > G + 1e-5 and GdU > G + 1e-5 and abs(GdU - Gd) > 1e-5 and abs(Gde - G) < 1e-11
out('G_diag[trial]', Gd * AJ, 'aJ', '.8f'); out('G_diag[trial U3]', GdU * AJ, 'aJ', '.8f')
out('G_diag[eigenbasis]', Gde * AJ, 'aJ', '.8f')
pairs = {(i, j): 2 * g * (p[i] - p[j]) * (w[j] - w[i]) for i in range(M) for j in range(i + 1, M)}
th = 0.03
for i, j in (max(pairs, key=pairs.get), min(pairs, key=pairs.get)):
    R = I.astype(complex); R[i, i] = R[j, j] = np.cos(th); R[i, j] = R[j, i] = 1j * np.sin(th)
    fd = 2 * (project(Ce @ R, np.diag(p), diagonal=True)[0] - Gde) / np.sin(th)**2
    assert abs(fd - pairs[i, j]) < 0.02 * pairs[i, j] + 5e-10   # O(theta^2) and rounding
    print(f'pair {i + 1},{j + 1}: df = {p[i] - p[j]:.4e}, de = {(w[j] - w[i]) * AJ:.5f} aJ')
    print(f'  curvature: formula {pairs[i, j] * AJ:.4e} aJ, finite diff {fd * AJ:.4e} aJ')
assert max(pairs.values()) > 1e3 * min(pairs.values())
out('curvature ratio max/min', max(pairs.values()) / min(pairs.values()), '', '.2e')

# Orbital gradient of G: only the part outside the subspace, no response of f*
Z = null_space(C.T) @ cplx(nao - M, M); Z /= norm(Z); Dir = Z + C @ K
Hfull = full.energy(C @ fs @ C.T)[1]
an = 2 * g * tr(dag(Z), Hfull @ C @ fs)
fd = (project(lowdin(C + t * Dir), fs)[0] - project(lowdin(C - t * Dir), fs)[0]) / (2 * t)
assert abs(fd - an) < 2e-7 and abs(an) > 1e-5
print(f'dG/dt orbitals: formula {an * AJ:.7f} aJ, finite diff {fd * AJ:.7f} aJ')

# Outer loop: preconditioned descent on G
Gc, fc, Hc = G, fs, Hs
for outer in range(60):
    ei, V = eigh(Hc); C, fc = C @ V, V.T @ fc @ V
    Hfull = full.energy(C @ fc @ C.T)[1]; Q = null_space(C.T)
    ea, W = eigh(Q.T @ Hfull @ Q); Q = Q @ W; Hai = Q.T @ Hfull @ C
    theta = -0.5 * np.arctan2(2 * Hai, ea[:, None] - ei[None, :])
    slope, gnorm = 2 * g * np.sum((Hai @ fc) * theta), g * norm(Hai @ fc)
    if abs(slope) < 1e-11:
        break
    trial = lambda s: (project(lowdin(C + s * Q @ theta), fc, 1e-7), s)
    best = trial(1.0); c2 = best[0][0] - Gc - slope
    s = min(1.5, max(0.05, -slope / (2 * c2))) if c2 > 0 else 1.5
    best = min(best, trial(s), key=lambda z: z[0][0])
    while best[0][0] > Gc + 1e-13 and s > 1e-4:
        s /= 2; best = trial(s)
    C = lowdin(C + best[1] * Q @ theta); Gc, fc, Hc = best[0][:3]
Gc, fc, Hc, muc, _ = project(C, fc)
tail = g * kT * np.sum(np.log1p(np.exp(-(wM[M:] - muM) / kT)))
assert gnorm < 1e-5 and Gc > A_mermin
assert abs((Gc - A_mermin) / tail - 1) < 0.1   # estimate is first order in the omitted charge
print(f'outer steps = {outer}, final gradient norm = {gnorm * AJ:.1e} aJ')
main('min G', Gc); main('A Mermin, full basis', A_mermin)
out('min G - A Mermin', (Gc - A_mermin) * AJ, 'aJ', '.4e')
out('truncation estimate', tail * AJ, 'aJ', '.4e')
out('electrons above state M', g * pM[M:].sum(), '', '.3e')
out('-TS at min G', minus_TS(fc) * AJ, 'aJ')
print(f'mu: ensemble {muc * AJ:.6f} aJ, Mermin {muM * AJ:.6f} aJ')
ec, V = eigh(Hc); pcv = np.diag(V.T @ fc @ V)
for i in range(M):
    print(f'state {i + 1}: e = {ec[i] * AJ:.5f} aJ, f = {pcv[i]:.4e}, Mermin e = {wM[i] * AJ:.5f} aJ')

# Applied field at fixed orbitals: dG/dE = g e tr(f* x) although f* responds
dF = 1e-5
GF, fF = project(C, fc, field=F0)[:2]
Gp, fp = project(C, fF, field=F0 + dF)[:2]; Gm, fm = project(C, fF, field=F0 - dF)[:2]
an, fd = g * tr(fF, Subspace(C).x), (Gp - Gm) / (2 * dF)
resp = norm(fp - fm) / (2 * dF)
assert abs(fd - an) < 1e-5 and abs(an) > 1e-2 and resp > 1.0
out('field', field_si, 'V/m', '.1e'); out('G(field) - G(0)', (GF - Gc) * AJ, 'aJ', '.4e')
print(f'dG/dE: formula {an * qe * A0:.5e} C m, finite diff {fd * qe * A0:.5e} C m')
out('|df*/dE|', resp * qe * A0 / HA, 'm/V', '.3e')
print('ALL CHECKS PASSED')
```

It prints:

```
side = 320 pm, T = 3000 K, N = 4, g = 2, M = 11
basis functions = 32, grid points = 8640
kB T = 0.041419 aJ
E_II = 3.903441 aJ
electrons on grid = 4.00051 
A[psi,f] random f = -1.94582279 aJ
A[psiU,U+fU] = -1.94582279 aJ
A[psiU,f] = -1.78852506 aJ
dA along df: formula -0.0201145 aJ, finite diff -0.0201145 aJ
dA/dbeta(0): formula -1.6033281 aJ, finite diff -1.6033282 aJ
dA/dt rotation: formula -0.0482099 aJ, finite diff -0.0482099 aJ
G[trial] = -3.12097227 aJ = -19.479577 eV
inner-loop steps = 44
mu[trial] = -0.353447 aJ
|[f*,H]| = 6.1e-11 aJ
norm of off-diagonal f* = 0.6996 
U1: G = -3.12097227 aJ, |dG| = 4e-15 aJ, |df*| = 1e-10
U2: G = -3.12097227 aJ, |dG| = 3e-15 aJ, |df*| = 2e-11
U3: G = -3.12097227 aJ, |dG| = 4e-15 aJ, |df*| = 1e-10
G_diag[trial] = -2.61429464 aJ
G_diag[trial U3] = -2.03743460 aJ
G_diag[eigenbasis] = -3.12097227 aJ
pair 1,11: df = 9.8644e-01, de = 0.85014 aJ
  curvature: formula 3.3544e+00 aJ, finite diff 3.3541e+00 aJ
pair 9,10: df = 6.7143e-06, de = 0.03132 aJ
  curvature: formula 8.4120e-07 aJ, finite diff 8.4041e-07 aJ
curvature ratio max/min = 3.99e+06 
dG/dt orbitals: formula 0.0196501 aJ, finite diff 0.0196501 aJ
outer steps = 6, final gradient norm = 2.4e-06 aJ
min G = -3.43630814 aJ = -21.447748 eV
A Mermin, full basis = -3.43631226 aJ = -21.447774 eV
min G - A Mermin = 4.1208e-06 aJ
truncation estimate = 4.1209e-06 aJ
electrons above state M = 9.949e-05 
-TS at min G = -0.136068 aJ
mu: ensemble -0.404769 aJ, Mermin -0.404785 aJ
state 1: e = -0.62483 aJ, f = 9.9510e-01, Mermin e = -0.62484 aJ
state 2: e = -0.40167 aJ, f = 4.8133e-01, Mermin e = -0.40169 aJ
state 3: e = -0.40167 aJ, f = 4.8133e-01, Mermin e = -0.40169 aJ
state 4: e = -0.25286 aJ, f = 2.4903e-02, Mermin e = -0.25287 aJ
state 5: e = -0.19324 aJ, f = 6.0186e-03, Mermin e = -0.19326 aJ
state 6: e = -0.18929 aJ, f = 5.4733e-03, Mermin e = -0.18930 aJ
state 7: e = -0.18531 aJ, f = 4.9746e-03, Mermin e = -0.18532 aJ
state 8: e = -0.07508 aJ, f = 3.4914e-04, Mermin e = -0.07509 aJ
state 9: e = -0.07508 aJ, f = 3.4913e-04, Mermin e = -0.07509 aJ
state 10: e = -0.01769 aJ, f = 8.7366e-05, Mermin e = -0.01770 aJ
state 11: e = -0.01769 aJ, f = 8.7366e-05, Mermin e = -0.01770 aJ
field = 1.0e+09 V/m
G(field) - G(0) = -5.0389e-03 aJ
dG/dE: formula -1.00704e-29 C m, finite diff -1.00704e-29 C m
|df*/dE| = 7.112e-11 m/V
ALL CHECKS PASSED
```
